# Short-range bright–dark exchange splitting in a strongly confined spherical nanocrystal: verification in Python

```python
"""Short-range bright-dark exchange splitting of a spherical nanocrystal.

Result under test:  Delta = (4/3) * j * C(beta) / R^3
  R     radius of the hard-wall sphere
  j     exchange constant of one s-p_i pair (energy * volume)
  beta  light-hole mass / heavy-hole mass
  C     I0 + I2/5, overlaps of the electron density with the L=0 and L=2
        parts of the lowest J=3/2 hole; C(1) = Si(2 pi) - Si(4 pi)/2
Bright = total angular momentum 1, dark = total angular momentum 2.
Scaled radial work uses R = 1 and heavy-hole mass = 1, atomic units.
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import spherical_jn as jn, sici, lpmv
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan

pi = np.pi
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9      # nm
KB = const.k / const.e                                       # eV/K


def cg(*doubled):
    """Clebsch-Gordan coefficient; all arguments are twice their value."""
    return float(clebsch_gordan(*[Rational(int(v), 2) for v in doubled]))


# ---- 1. Many-electron check of the factor 4/3 and of the sign -------------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c], levi[a, c, b] = 1, -1

n_modes = 8                      # orbitals s, x, y, z with two spins each
lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
annihilate = []
for k in range(n_modes):
    op = np.eye(1)
    for i in range(n_modes):
        op = np.kron(op, parity if i < k else lower if i == k else np.eye(2))
    annihilate.append(op)


def lift(matrix):
    """Many-electron operator of a one-electron matrix."""
    total = np.zeros((2**n_modes, 2**n_modes), complex)
    for p, q in np.argwhere(np.abs(matrix) > 0):
        total += matrix[p, q] * annihilate[p].T @ annihilate[q]
    return total


gap_test, so_test, j_test = 2.0, 0.3, 1e-4
one_body = np.zeros((8, 8), complex)
one_body[0, 0] = one_body[1, 1] = gap_test
one_body[2:, 2:] = so_test * sum(
    np.kron(-1j * levi[k], pauli[k] / 2) for k in range(3))
many = lift(one_body)
for axis in range(3):
    orb = np.zeros((4, 4))
    orb[0, axis + 1] = orb[axis + 1, 0] = 1
    pair = np.kron(orb, np.eye(2))
    many += 0.5 * j_test * (lift(pair) @ lift(pair) - lift(pair @ pair))
number = np.rint(np.diag(lift(np.eye(8))).real).astype(int)
six = np.flatnonzero(number == 6)
levels = np.linalg.eigvalsh(many[np.ix_(six, six)])
dark_levels, bright_levels = levels[1:6], levels[6:9]
assert np.ptp(dark_levels) < 1e-10 and np.ptp(bright_levels) < 1e-10
factor_many = (bright_levels.mean() - dark_levels.mean()) / j_test
assert abs(factor_many - 4 / 3) < 2e-3       # first order in j/spin-orbit

# ---- 2. Exchange matrices of the L=0 and L=2 parts of the hole ------------
mus, sigmas = (3, 1, -1, -3), (1, -1)
p_vec = {2: -np.array([1, 1j, 0]) / np.sqrt(2), 0: np.array([0, 0, 1]),
         -2: np.array([1, -1j, 0]) / np.sqrt(2)}
bloch = np.zeros((4, 3, 2), complex)         # [valence state, axis, spin]
for a, mu in enumerate(mus):
    for s, sg in enumerate(sigmas):
        if abs(mu - sg) <= 2:
            bloch[a, :, s] = cg(2, 1, 3, mu - sg, sg, mu) * p_vec[mu - sg]
K0 = np.einsum("ais,bit->asbt", bloch.conj(), bloch).reshape(8, 8)
couple = np.zeros((5, 4, 4))                 # [m, Bloch state, total M]
for m in range(-2, 3):
    for a, mu in enumerate(mus):
        for b, M in enumerate(mus):
            if 2 * m + mu == M:
                couple[m + 2, a, b] = cg(4, 3, 3, 2 * m, mu, M)
d_wave = np.einsum("mab,ais->mibs", couple, bloch)
K2 = np.einsum("mias,mibt->asbt", d_wave.conj(), d_wave).reshape(8, 8)
assert np.allclose(np.linalg.eigvalsh(K0), [0] * 5 + [4 / 3] * 3, atol=1e-12)
bright_proj = 0.75 * K0
dark_proj = np.eye(8) - bright_proj
bright2 = np.trace(bright_proj @ K2).real / 3
dark2 = np.trace(dark_proj @ K2).real / 5
assert np.allclose(K2, bright2 * bright_proj + dark2 * dark_proj, atol=1e-12)
assert abs(bright2 - 2 / 3) < 1e-12 and abs(dark2 - 2 / 5) < 1e-12
assert abs((bright2 - dark2) / (4 / 3) - 1 / 5) < 1e-12

# ---- 3. Spherical valence band: coupling of orbital channels --------------
cos_g, w_g = np.polynomial.legendre.leggauss(12)
phi_g = np.arange(16) * 2 * pi / 16
cos_t, phi = [v.ravel() for v in np.meshgrid(cos_g, phi_g, indexing="ij")]
w_ang = np.repeat(w_g, 16) * 2 * pi / 16
sin_t = np.sqrt(1 - cos_t**2)
Jz = np.diag([1.5, 0.5, -0.5, -1.5])
Jplus = np.diag([np.sqrt(3), 2, np.sqrt(3)], 1)
Jx, Jy = (Jplus + Jplus.T) / 2, (Jplus - Jplus.T) / 2j
nJ = (np.multiply.outer(sin_t * np.cos(phi), Jx)
      + np.multiply.outer(sin_t * np.sin(phi), Jy)
      + np.multiply.outer(cos_t, Jz))
X_dir = nJ @ nJ - 1.25 * np.eye(4)           # +1 heavy, -1 light


def harmonic(l, m):
    k = abs(m)
    norm = np.sqrt((2*l + 1) / (4*pi) * factorial(l - k) / factorial(l + k))
    y = norm * lpmv(k, l, cos_t) * np.exp(1j * k * phi)
    return y if m >= 0 else (-1)**k * y.conj()


def spinor(l, twice_j, twice_M):
    out = np.zeros((cos_t.size, 4), complex)
    for a, mu in enumerate(mus):
        m = (twice_M - mu) // 2
        if abs(m) <= l:
            out[:, a] = (cg(2*l, 3, twice_j, 2*m, mu, twice_M)
                         * harmonic(l, m))
    return out


def channel_matrix(l, twice_j):
    f = [spinor(l, twice_j, 1), spinor(l + 2, twice_j, 1)]
    return np.array([[np.einsum("n,na,nab,nb->", w_ang, u.conj(), X_dir, v)
                      for v in f] for u in f]).real


def wall_root(matrix, l, beta):
    """Smallest heavy-hole k*R at which both channels vanish at the wall."""
    light, heavy = np.linalg.eigh(matrix)[1].T

    def det(p):
        q = np.sqrt(beta) * p
        return (heavy[0] * jn(l, p) * light[1] * jn(l + 2, q)
                - heavy[1] * jn(l + 2, p) * light[0] * jn(l, q))
    grid = np.arange(1.0, 12.0, 0.05)
    sign = np.sign(det(grid))
    i = np.flatnonzero(sign[1:] != sign[:-1])[0]
    return brentq(det, grid[i], grid[i + 1])


X_even = channel_matrix(0, 3)
x02 = X_even[0, 1]
assert np.allclose(np.diag(X_even), 0, atol=1e-12)
assert abs(abs(x02) - 1) < 1e-12

node, weight = np.polynomial.legendre.leggauss(240)
r, w = (node + 1) / 2, weight / 2
n_e = np.sin(pi * r)**2 / (2 * pi * r**2)    # electron density, R = 1


def hole(beta):
    """Wall root, L=0 and L=2 radial functions, their slopes at the wall."""
    p = wall_root(X_even, 0, beta)
    q = np.sqrt(beta) * p
    b = jn(2, p) / jn(2, q)
    R0 = jn(0, p * r) + b * jn(0, q * r)
    R2 = x02 * (-jn(2, p * r) + b * jn(2, q * r))
    norm = np.sqrt(np.sum(w * r**2 * (R0**2 + R2**2)))
    s0 = p * jn(0, p, True) + b * q * jn(0, q, True)
    s2 = x02 * (-p * jn(2, p, True) + b * q * jn(2, q, True))
    return p, R0 / norm, R2 / norm, s0 / norm, s2 / norm


def overlaps(R0, R2):
    return np.sum(w * r**2 * n_e * R0**2), np.sum(w * r**2 * n_e * R2**2)


C_table = {}
for ratio in (1.0, 0.5, 0.3, 0.15):
    I0, I2 = overlaps(*hole(ratio)[1:3])
    C_table[ratio] = I0 + I2 / 5
C1 = C_table[1.0]
assert abs(C1 - (sici(2 * pi)[0] - sici(4 * pi)[0] / 2)) < 1e-9

# ---- 4. Example inputs (rough typical values) -----------------------------
R_nm, aB_nm, lattice_nm = 2.5, 5.0, 0.6
bulk_sr, bulk_lt = 0.1e-3, 1.0e-3            # eV
m_e, m_hh, beta = 0.12, 0.45, 0.3
eps_in, eps_out, barrier_eV, spin_orbit_eV = 6.0, 2.0, 3.0, 0.4
elongation = 0.05
R_au = R_nm / BOHR

root, R0, R2, slope0, slope2 = hole(beta)
I0, I2 = overlaps(R0, R2)
C_beta = I0 + I2 / 5
root_odd = [wall_root(channel_matrix(1, tj), 1, beta) for tj in (3, 5)]
assert root < min(root_odd)

# Independent road for the hole: diagonalize the two coupled channels
n_basis = 24
k0 = pi * np.arange(1, n_basis + 1)
k2 = np.array([brentq(lambda z: jn(2, z), (n + 0.5) * pi, (n + 1) * pi)
               for n in range(1, n_basis + 1)])
f0, f2 = jn(0, np.outer(k0, r)), jn(2, np.outer(k2, r))
n0 = 1 / np.sqrt(f0**2 @ (w * r**2))
n2 = 1 / np.sqrt(f2**2 @ (w * r**2))
f0, f2 = f0 * n0[:, None], f2 * n2[:, None]
gamma1, two_gamma = (1 + 1 / beta) / 2, (1 / beta - 1) / 2
image = jn(2, np.outer(k0, r)) * (n0 * k0**2)[:, None]
H20 = 0.5 * two_gamma * x02 * (f2 * w * r**2) @ image.T
H = np.block([[np.diag(gamma1 * k0**2 / 2), H20.T],
              [H20, np.diag(gamma1 * k2**2 / 2)]])
energy, vectors = np.linalg.eigh(H)
D0, D2 = overlaps(vectors[:n_basis, 0] @ f0, vectors[n_basis:, 0] @ f2)
C_diag = D0 + D2 / 5
assert abs(energy[0] / (root**2 / 2) - 1) < 3e-3     # finite basis
assert abs(C_diag / C_beta - 1) < 3e-3               # finite basis

# ---- 5. Microscopic Coulomb energy in real space --------------------------
x = np.linspace(1e-3, 1, 20001)
F = np.sin(pi * x)**2 / (2 * pi * x**2)
dF = np.sin(2*pi*x) / (2 * x**2) - np.sin(pi * x)**2 / (pi * x**3)


def coulomb(l, rho):
    """Integral of rho rho'/|r-r'| for the density rho(r) P_l(cos theta)."""
    inner = cumulative_trapezoid(x**(l + 2.0) * rho, x, initial=0)
    return (4*pi / (2*l + 1))**2 * 2 * trapezoid(rho * x**(1.0 - l) * inner, x)


def microscopic(GR):
    """Coulomb integral (no factor 1/2) of F(r) sqrt(2) sin(G z), by partial waves."""
    return sum(coulomb(l, np.sqrt(2) * (2*l + 1) * jn(l, GR * x) * F)
               for l in range(1, int(GR) + 25, 2))


GR = 2 * pi * R_nm / lattice_nm
K_small, K_large = microscopic(GR), microscopic(2 * GR)
ratio_small = K_small / (4 * pi * C1 / GR**2)
ratio_large = K_large / (4 * pi * C1 / (2 * GR)**2)
mean_p2 = trapezoid(dF**2 * x**2, x) / trapezoid(F**2 * x**2, x)
predicted = mean_p2 / (3 * (2 * GR)**2)
assert abs((ratio_large - 1) / predicted - 1) < 0.15  # next order in 1/(GR)
exponent_micro = np.log(K_large / 2 / K_small) / np.log(2)
assert abs(exponent_micro + 3) < 0.02                 # lattice correction
long_range_test = coulomb(1, -dF)
assert abs(long_range_test / (4 * pi * C1 / 3) - 1) < 1e-4

# ---- 6. Worked example and the size of neglected effects ------------------
j_eVnm3 = 0.75 * bulk_sr * pi * aB_nm**3
delta = 4 / 3 * j_eVnm3 * C_beta / R_nm**3
dark_shift = dark2 * j_eVnm3 * I2 / R_nm**3
j_plane_wave = 4*pi * HARTREE * BOHR / (2*pi / lattice_nm)**2

delta_lr = bulk_lt / 3 * pi * C1 * (aB_nm / R_nm)**3
# Reaction field of a unit dipole in the dielectric sphere of unit radius
reaction = np.linalg.solve([[1, -1], [eps_in, 2 * eps_out]],
                           [-1 / eps_in, 2])[0]
delta_image = delta_lr * reaction / (4 * pi * C1 / (3 * eps_in))


def leaky_C(radius_nm):
    """Overlap number with the electron in a finite barrier, outer mass 1."""
    rad, V = radius_nm / BOHR, barrier_eV / HARTREE

    def decay(z):
        return rad * np.sqrt(2 * (V - z**2 / (2 * m_e * rad**2)))
    z = brentq(lambda t: (t / np.tan(t) - 1) / m_e + decay(t) + 1,
               1e-3, pi - 1e-6)
    norm = 0.5 - np.sin(2*z) / (4*z) + np.sin(z)**2 / (2 * decay(z))
    return np.sum(w * np.sin(z*r)**2 * (R0**2 + R2**2 / 5)) / (4*pi*norm)


leak_ratio = leaky_C(R_nm) / C_beta
leak_exponent = -3 + (np.log(leaky_C(1.01 * R_nm) / leaky_C(0.99 * R_nm))
                      / np.log(1.01 / 0.99))
assert leak_ratio < 1 and -3 < leak_exponent < -2

# Single-mass hole attracted by a frozen electron cloud; the pair stays
# uncorrelated, so this is not the full effect of attraction on the exchange
potential = ((r - np.sin(2*pi*r) / (2*pi)) / r
             - np.log(r) - sici(2*pi)[1] + sici(2*pi*r)[1])
sines = np.sqrt(2) * np.sin(np.outer(k0[:15], r))
H_att = (np.diag(k0[:15]**2 / (2 * m_hh * R_au**2))
         - (sines * w * potential) @ sines.T / (eps_in * R_au))
u = np.linalg.eigh(H_att)[1][:, 0] @ sines
attraction_ratio = np.sum(w * n_e * u**2) / C1
assert attraction_ratio > 1

# Wall displacement: first-order shift of a hole state with projection M
mass_dir = gamma1 * np.eye(4) - two_gamma * X_dir


def wall_shift(twice_M, displacement):
    f = slope0 * spinor(0, 3, twice_M) + slope2 * spinor(2, 3, twice_M)
    density = np.einsum("na,nab,nb->n", f.conj(), mass_dir, f).real
    return -0.5 * np.sum(w_ang * displacement * density)


assert abs(wall_shift(3, 1.0) / (-root**2) - 1) < 1e-8   # E varies as R^-2
P2 = (3 * cos_t**2 - 1) / 2
hole_scale = HARTREE / (m_hh * R_au**2)
shape_split = abs(wall_shift(3, 2*P2/3) - wall_shift(1, 2*P2/3))
shape_split *= elongation * hole_scale
hole_energy = root**2 / 2 * hole_scale
electron_energy = pi**2 / 2 * HARTREE / (m_e * R_au**2)


def bright_fraction(T):
    boltz = np.exp(-delta / (KB * T))
    return 3 * boltz / (5 + 3 * boltz)


# ---- 7. Output ------------------------------------------------------------
print(f"many-electron splitting / j          {factor_many:.4f}")
print(f"L=2 bright, dark eigenvalues         {bright2:.4f} {dark2:.4f}")
for key, val in C_table.items():
    print(f"C(beta={key:4.2f})                         {val:.4f}")
print(f"inputs: R, a_B, lattice (nm)         {R_nm} {aB_nm} {lattice_nm}")
print(f"inputs: bulk SR, LT splitting (meV)  {bulk_sr*1e3} {bulk_lt*1e3}")
print(f"inputs: m_e, m_hh (m0), beta         {m_e} {m_hh} {beta}")
print(f"inputs: eps inside, outside          {eps_in} {eps_out}")
print(f"inputs: barrier, spin-orbit (eV)     {barrier_eV} {spin_orbit_eV}")
print(f"hole wall root k_h R                 {root:.4f}")
print(f"lowest odd roots, J=3/2 and 5/2      "
      f"{root_odd[0]:.4f} {root_odd[1]:.4f}")
print(f"I0, I2                               {I0:.4f} {I2:.4f}")
print(f"C by channel diagonalization         {C_diag:.4f}")
print(f"j from bulk splitting (eV nm^3)      {j_eVnm3:.4f}")
print(f"j of bare single plane wave (eV nm^3) {j_plane_wave:.4f}")
for rad in (1.5, 2.0, 2.5, 3.0):
    value = 4 / 3 * j_eVnm3 * C_beta / rad**3 * 1e3
    print(f"short-range splitting, R={rad} nm (meV) {value:.3f}")
print(f"dark-level shift at R (meV)          {dark_shift*1e3:.3f}")
print(f"microscopic/contact at R and 2R      "
      f"{ratio_small:.5f} {ratio_large:.5f}")
print(f"predicted correction at 2R           {predicted:.5f}")
print(f"microscopic exponent of R            {exponent_micro:.4f}")
print(f"long-range part, bulk dipole, single-envelope hole (meV) {delta_lr*1e3:.2f}")
print(f"dielectric boundary part, single-envelope hole (meV) {delta_image*1e3:.2f}")
print(f"finite barrier: factor on splitting  {leak_ratio:.3f}")
print(f"finite barrier: local exponent       {leak_exponent:.3f}")
print(f"attraction, frozen electron: uncorrelated overlap factor {attraction_ratio:.3f}")
print(f"elongation (percent)                 {elongation*100:.0f}")
print(f"hole splitting by elongation (meV)   {shape_split*1e3:.2f}")
print(f"electron, hole energies (eV)         "
      f"{electron_energy:.3f} {hole_energy:.3f}")
print(f"hole energy / spin-orbit splitting   "
      f"{hole_energy/spin_orbit_eV:.2f}")
for T in (4, 300):
    print(f"T={T} K: kT (meV), bright fraction from short-range part alone   "
          f"{KB*T*1e3:.3f} {bright_fraction(T):.4f}")
print("success")
```

Output:

```
many-electron splitting / j          1.3331
L=2 bright, dark eigenvalues         0.6667 0.4000
C(beta=1.00)                         0.6721
C(beta=0.50)                         0.6914
C(beta=0.30)                         0.7369
C(beta=0.15)                         0.7437
inputs: R, a_B, lattice (nm)         2.5 5.0 0.6
inputs: bulk SR, LT splitting (meV)  0.1 1.0
inputs: m_e, m_hh (m0), beta         0.12 0.45 0.3
inputs: eps inside, outside          6.0 2.0
inputs: barrier, spin-orbit (eV)     3.0 0.4
hole wall root k_h R                 4.4927
lowest odd roots, J=3/2 and 5/2      4.9249 6.3884
I0, I2                               0.7346 0.0117
C by channel diagonalization         0.7369
j from bulk splitting (eV nm^3)      0.0295
j of bare single plane wave (eV nm^3) 0.1650
short-range splitting, R=1.5 nm (meV) 8.574
short-range splitting, R=2.0 nm (meV) 3.617
short-range splitting, R=2.5 nm (meV) 1.852
short-range splitting, R=3.0 nm (meV) 1.072
dark-level shift at R (meV)          0.009
microscopic/contact at R and 2R      1.00652 1.00161
predicted correction at 2R           0.00160
microscopic exponent of R            -3.0071
long-range part, bulk dipole, single-envelope hole (meV) 5.63
dielectric boundary part, single-envelope hole (meV) 1.60
finite barrier: factor on splitting  0.564
finite barrier: local exponent       -2.595
attraction, frozen electron: uncorrelated overlap factor 1.093
elongation (percent)                 5
hole splitting by elongation (meV)   7.29
electron, hole energies (eV)         0.501 0.273
hole energy / spin-orbit splitting   0.68
T=4 K: kT (meV), bright fraction from short-range part alone   0.345 0.0028
T=300 K: kT (meV), bright fraction from short-range part alone   25.852 0.3584
success
```
